Dear colleague,

How much ballistic current a phosphorene transistor carries depends on how you lay the gate across the crystal. Two different masses enter, one for the number of conducting modes and one for the charge. The six problems below separate them and end with the armchair and zigzag directions.

**Premises and conventions.** The channel has one parabolic elliptic valley with principal masses $m_1$ and $m_2$ and twofold spin degeneracy. Current flows along $x$; the gate width $W$ lies along $y$. Axis 1 makes the angle $\theta$ with $x$. The potential does not vary along $y$, so $k_y$ is conserved, and $W$ is large enough to replace sums over $k_y$ by integrals. Energies $E$ are counted from the band edge at the top of the source–drain barrier. There, states with $v_x>0$ are filled according to the source Fermi function $f$, and states with $v_x<0$ are empty: transport is ballistic and the drain bias is high. The elementary charge $q$ is positive, and $J$ is the magnitude of the current per width.

## Problem 1: Turn the ellipse

Write the energy in terms of $k_x$ and $k_y$, and find the coefficient of $k_x^2$.

**Solution.** Along the principal axes,

$$E=\frac{\hbar^2}{2}\left(\frac{k_1^2}{m_1}+\frac{k_2^2}{m_2}\right).$$

The rotation is $k_1=k_x\cos\theta-k_y\sin\theta$ and $k_2=k_x\sin\theta+k_y\cos\theta$. Inserting it gives

$$E=\frac{\hbar^2}{2}\left(w_{xx}k_x^2+2w_{xy}k_xk_y+w_{yy}k_y^2\right),$$

with

$$w_{xx}=\frac{\cos^2\theta}{m_1}+\frac{\sin^2\theta}{m_2},\qquad w_{yy}=\frac{\sin^2\theta}{m_1}+\frac{\cos^2\theta}{m_2},$$

$$w_{xy}=\sin\theta\cos\theta\left(\frac1{m_2}-\frac1{m_1}\right).$$

A rotation preserves the determinant, so $w_{xx}w_{yy}-w_{xy}^2=1/(m_1m_2)$. Over a common denominator,

$$w_{xx}=\frac{m_{yy}}{m_1m_2},\qquad m_{yy}=m_1\sin^2\theta+m_2\cos^2\theta .$$

## Problem 2: Count the modes

Each allowed $k_y$ is a mode. How many modes per width and per spin are open at energy $E$?

**Solution.** Complete the square in $k_x$ and use the determinant from Problem 1:

$$E=\frac{\hbar^2w_{xx}}{2}\left(k_x+\frac{w_{xy}}{w_{xx}}k_y\right)^2+\frac{\hbar^2k_y^2}{2m_{yy}} .$$

The last term is the lowest energy of the mode. A mode is therefore open when $|k_y|\le\sqrt{2m_{yy}E}/\hbar$. Periodic boundary conditions space the values of $k_y$ by $2\pi/W$, so the number per width is

$$M(E)=\frac{1}{2\pi}\,\frac{2\sqrt{2m_{yy}E}}{\hbar}=\frac{\sqrt{2m_{yy}E}}{\pi\hbar}.$$

The mode count thus measures the extent of the ellipse across the current. The velocity is

$$v_x=\frac1\hbar\frac{\partial E}{\partial k_x}=\hbar w_{xx}\left(k_x+\frac{w_{xy}}{w_{xx}}k_y\right).$$

In each mode, the states with $v_x>0$ consequently run from the mode's lowest energy upward, each energy occurring once.

## Problem 3: Count the charge

Find the electron density $n$ per area at the top of the barrier.

**Solution.** The ellipse of energy $E$ has semi-axes $\sqrt{2m_1E}/\hbar$ and $\sqrt{2m_2E}/\hbar$, and so the area $2\pi\sqrt{m_1m_2}\,E/\hbar^2$. With two spins and $1/(2\pi)^2$ states per unit area of the $k$ plane, the full density of states is $m_d/(\pi\hbar^2)$, where

$$m_d=\sqrt{m_1m_2}.$$

Reversing $\mathbf k$ leaves $E$ unchanged and reverses $v_x$, so half of these states have $v_x>0$. Let $\eta$ be the source Fermi energy, counted from the band edge at the barrier top, divided by $k_BT$. Then

$$n=N_0F_0(\eta),\qquad N_0=\frac{m_dk_BT}{2\pi\hbar^2},\qquad F_0(\eta)=\ln(1+e^\eta).$$

The angle has dropped out: at equal temperature, equal density means equal $\eta$ for every orientation.

## Problem 4: Divide current by charge

Find $J$ and the mean velocity $v=J/(qn)$.

**Solution.** For one mode and one spin, $dE=\hbar v_x\,dk_x$ at fixed $k_y$. The velocity cancels against the density of states along $k_x$, and each energy interval contributes $(q/h)f\,dE$. Summing over modes and spins,

$$J=\frac{2q}{h}\int_0^\infty M(E)f(E)\,dE .$$

Define the normalised Fermi–Dirac integral

$$F_{1/2}(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt u\,du}{1+e^{u-\eta}} .$$

With $u=E/(k_BT)$ and $h=2\pi\hbar$,

$$J=q\,\frac{\sqrt{2m_{yy}}\,(k_BT)^{3/2}}{2\pi^{3/2}\hbar^2}\,F_{1/2}(\eta).$$

Division by $qn$ from Problem 3 gives

$$v=v_T\,\frac{F_{1/2}(\eta)}{F_0(\eta)},\qquad v_T=\sqrt{\frac{2k_BT\,m_{yy}}{\pi m_1m_2}} .$$

For $\eta\to-\infty$ both Fermi–Dirac integrals approach $e^\eta$, and $v$ tends to $v_T$. This is the nondegenerate mean velocity of the electrons moving toward the drain. Its numerator carries the mode mass $m_{yy}$, its denominator the square of the charge mass $m_d$.

## Problem 5: Rotate the gate at fixed density

How does $J$ vary with $\theta$ when $n$ and $T$ are held fixed? Which single mass would give the same $v_T$?

**Solution.** By Problem 3, $\eta$ is fixed too, so the ratio of Fermi–Dirac integrals is the same at every angle. Hence $J\propto v_T\propto\sqrt{m_{yy}}$, and

$$J^2(\theta)=J^2(0)\cos^2\theta+J^2(\pi/2)\sin^2\theta .$$

A plot of $J^2$ against $\cos^2\theta$ is a straight line under these premises. The current is largest along the axis of the lighter mass, because the heavier mass then lies across the channel and opens more modes for the same charge.

Writing $v_T=\sqrt{2k_BT/(\pi m_v)}$ defines

$$m_v=\frac{m_1m_2}{m_{yy}}=\frac1{w_{xx}} .$$

At $\theta=0$ this is $m_1$; at $\theta=\pi/2$ it is $m_2$. At $\theta=\pi/4$ it is the harmonic mean $2m_1m_2/(m_1+m_2)$. Taking the arithmetic mean there instead would multiply $v_T$ by $2\sqrt{m_1m_2}/(m_1+m_2)$, which is below one for unequal masses.

## Problem 6: Phosphorene, armchair versus zigzag

Model the phosphorene channel by one valley with axis 1 along armchair and axis 2 along zigzag. The assumed masses are 0.15 $m_e$ along armchair and 1.2 $m_e$ along zigzag, where $m_e$ is the free-electron mass. The temperature is 300 K, and the gate sets $n$ to 5 × 10¹² cm$^{-2}$ at the barrier top. Compare current along armchair, along zigzag and midway between them.

**Solution.** The charge mass is $m_d=$ 0.424 $m_e$ for all three orientations. It gives $N_0=$ 2.29 × 10¹² cm$^{-2}$. Inverting the density formula,

$$\eta=\ln\left(e^{n/N_0}-1\right),$$

which is 2.06. The degeneracy factor $F_{1/2}/F_0$ is then 1.34, again common to all three. The orientation enters through $m_{yy}$:

| Current along | $\theta$ | $m_{yy}/m_e$ | $v_T$ (m/s) | $v$ (m/s) | $J$ (A/m) |
|---|---|---|---|---|---|
| armchair | $0$ | 1.20 | 1.39 × 10⁵ | 1.86 × 10⁵ | 1490 |
| midway | $\pi/4$ | 0.675 | 1.04 × 10⁵ | 1.39 × 10⁵ | 1120 |
| zigzag | $\pi/2$ | 0.150 | 4.91 × 10⁴ | 6.56 × 10⁴ | 526 |

For armchair transport the mode mass is the zigzag mass, and for zigzag transport it is the armchair mass. The current ratio is therefore

$$\frac{J_{\rm armchair}}{J_{\rm zigzag}}=\sqrt{\frac{m_{\rm zigzag}}{m_{\rm armchair}}},$$

or 2.83 for the assumed masses. The density and temperature cancel from this ratio as long as both orientations share them. It is also the ratio of the mode counts at any given energy.

Midway, the arithmetic-mean mass would give 0.629 times the correct $v_T$. With the gate turned to that angle, the model's current is 0.750 of its armchair value.